## Appendix: Response of a hood's capture envelope in a cross-draft

**Question.** A flanged subfab pump hood extracts a flow $Q$ in the draft $U$ of a make-up air diffuser, with a leaking fitting downstream. How does capture respond when (a) $Q$ doubles, (b) $U$ doubles, (c) the flange is removed, (d) the draft reverses, or (e) the leak moves radially to 1.25 times its distance?

**Model.** The flow is steady, incompressible and irrotational. The hood is a point sink in an infinite wall, and the draft is uniform and parallel to that wall, along $+x$. The distance $r$ is measured from the sink and the angle $\theta$ from $+x$, so $x=r\cos\theta$ and $\rho=r\sin\theta$. Leaked gas follows streamlines without diffusion, buoyancy or momentum of its own. The margin is $M=Q/Q_{\min}$, where $Q_{\min}$ is the threshold flow for capture.

**Reasoning.** The suction speed $Q/(2\pi r^2)$ competes with $U$. Envelope lengths therefore scale as $\sqrt{Q/U}$, and at fixed $\theta$ the margin scales as $Q/(Ur^2)$.

- (a) Lengths grow by $\sqrt2$, and $M$ doubles.
- (b) Lengths shrink by $\sqrt2$, and $M$ halves.
- (c) In free space the sink draws from twice the solid angle. Suction halves, with the same effect on lengths and $M$ as in (b).
- (d) The envelope is mirrored. The draft now carries the gas toward the hood, so $M$ rises.
- (e) The envelope is unchanged, and $M$ falls as $r^{-2}$.

**Calculation.** The velocity components are

$$u_r=U\cos\theta-\frac{Q}{2\pi r^2},\qquad u_\theta=-U\sin\theta .$$

Both vanish on the downstream axis at

$$r_s=\sqrt{\frac{Q}{2\pi U}} .$$

The Stokes stream function, defined by $\partial_\theta\psi=r^2\sin\theta\,u_r$ and $\partial_r\psi=-r\sin\theta\,u_\theta$, is

$$\psi=U\left(\tfrac12\rho^2+r_s^2\cos\theta\right).$$

Streamlines that reach far downstream have $\psi\ge Ur_s^2$; those with smaller $\psi$ end in the sink. The envelope $\psi=Ur_s^2$ is thus

$$r=\frac{r_s}{\cos(\theta/2)},\qquad \rho=2r_s\sin(\theta/2).$$

Far upstream ($\theta\to\pi$) its cross-section is a semicircle of radius $2r_s=\sqrt{2Q/(\pi U)}$, through which the draft carries the flow $Q$. A leak at $(r,\theta)$ is captured if $r^2\cos^2(\theta/2)<r_s^2$, that is, if

$$M=\frac{Q}{\pi U r(r+x)}>1 .$$

Without the flange, $Q$ is replaced by $Q/2$ in $r_s$ and $M$, and the upstream section is a full circle.

Assume a model hood with $Q$ = 0.1 m³/s and $U$ = 0.25 m/s, and a leak at $x$ = 0.15 m, $\rho$ = 0.2 m, so that $r$ = 0.250 m.

| Case | $r_s$ (m) | Upstream radius (m) | $M$ | Leak |
|---|---|---|---|---|
| Baseline | 0.252 | 0.505 | 1.27 | captured |
| (a) Double exhaust | 0.357 | 0.714 | 2.55 | captured |
| (b) Double draft | 0.178 | 0.357 | 0.637 | escapes |
| (c) No flange | 0.178 | 0.357 | 0.637 | escapes |
| (d) Reversed draft | 0.252 | 0.505 | 5.09 | captured |
| (e) Leak farther away | 0.252 | 0.505 | 0.815 | escapes |

The baseline hood loses the leak once the draft exceeds 0.318 m/s. Reversal multiplies the margin by $(r+x)/(r-x)$ = 4, so for this leak it gains more than doubling the exhaust.